\section*{Minimum collision number for backscattering a heavy ion: solution key}

\textbf{Question.} An ion of mass $M_1$ enters a solid whose atoms have mass $M_2<M_1$. Find the smallest number of collisions after which it can move outward. Give the dimensional analysis, the limits in each parameter with their leading corrections, the crossovers, and numbers for Ar$^+$ on Al.

\textbf{Conventions and premises.} The mass ratio is $\mu=M_2/M_1$. The deflection $\theta$ is the laboratory angle between the ion's velocities before and after one collision. The incidence angle $\alpha$ is measured from the inward surface normal, with $0\le\alpha<\pi/2$, and normal incidence is $\alpha=0$. An ion moves outward when its velocity makes an angle greater than $\pi/2$ with the inward normal. Motion is non-relativistic. Collisions are binary, each with a free atom at rest, and the ion flies straight between them. No surface force acts. Every centre-of-mass scattering angle from $0$ to $\pi$ is taken to occur at some impact parameter. In each collision a fraction $q$ of the ion's energy before that collision may go into internal excitation; elastic collisions have $q=0$.

\subsection*{(a) Dimensional analysis \hfill [3 marks]}

The conservation laws for one collision contain $M_1$, $M_2$, the ion speed $v$ and the excitation energy $Q$. With $E=M_1v^2/2$, these four quantities in three base dimensions give two independent groups if $Q\neq0$,
\begin{equation}
\mu=\frac{M_2}{M_1},\qquad q=\frac{Q}{E}.
\end{equation}
The largest deflection is therefore a function $\theta_m(\mu,q)$. The incidence angle is dimensionless already, so the minimum collision number has the form $N(\mu,\alpha,q)$. For elastic collisions the ion energy drops out of $N$. Energies after the collisions scale in proportion to the initial energy.

\subsection*{(b) Largest deflection in one collision \hfill [5 marks]}

The centre of mass moves with speed $V=v/(1+\mu)$. In its frame the ion has speed $v-V=\mu V$, and the kinetic energy is $E\mu/(1+\mu)$. Removing $qE$ multiplies both speeds in that frame by
\begin{equation}
\lambda=\sqrt{1-\frac{q}{q_m}},\qquad q_m=\frac{\mu}{1+\mu},\qquad 0\le q<q_m .
\label{eq:lambda}
\end{equation}
Let $w$ be the final laboratory speed of the ion. Its final velocity minus the centre-of-mass velocity has length $\lambda\mu V$, so
\begin{equation}
w^2-2wV\cos\theta+V^2(1-\lambda^2\mu^2)=0,
\end{equation}
\begin{equation}
w=V\left(\cos\theta\pm\sqrt{\lambda^2\mu^2-\sin^2\theta}\right).
\label{eq:w}
\end{equation}
For $\lambda\mu<1$ the product of the roots is positive. A positive speed then requires $\cos\theta>0$, and a real speed requires $\sin\theta\le\lambda\mu$. Hence
\begin{equation}
\theta_m=\arcsin(\lambda\mu),\qquad
\theta_m=\arcsin\frac{M_2}{M_1}\quad(q=0).
\label{eq:thm}
\end{equation}

\subsection*{(c) Minimum number of collisions \hfill [4 marks]}

Represent each direction of flight by a point on the unit sphere. By the triangle inequality for angular distances, the angle from the inward normal after $n$ collisions is at most $\alpha+n\theta_m$. Outward motion therefore requires
\begin{equation}
n>\nu,\qquad \nu=\frac{\pi/2-\alpha}{\theta_m}.
\label{eq:nu}
\end{equation}
The smallest integer that satisfies this strict inequality is
\begin{equation}
N=\lfloor\nu\rfloor+1 .
\label{eq:N}
\end{equation}
If $\nu$ is an integer, $n=\nu$ gives at most motion parallel to the surface, and one more collision is needed.

The bound can be reached. Let the $N$ deflections lie in one plane, have the same sense and equal $\theta_m$, with the target atoms placed accordingly. Since $(N-1)\theta_m\le\pi/2-\alpha$, the final angle lies above $\pi/2$ and does not exceed $\pi/2+\theta_m<\pi$. The ion moves outward. Thus $N$ is the kinematic minimum; it states no probability.

\subsection*{(d) Limits in the mass ratio \hfill [6 marks]}

Take $\alpha=0$ and $q=0$.

\textbf{Very heavy ion, $\mu\to0$.} From $\arcsin\mu=\mu+\mu^3/6+O(\mu^5)$,
\begin{equation}
\nu=\frac{\pi}{2\mu}\left[1-\frac{\mu^2}{6}+O(\mu^4)\right]
=\frac{\pi}{2}\frac{M_1}{M_2}-\frac{\pi}{12}\frac{M_2}{M_1}+\dots
\label{eq:small}
\end{equation}
The collision number grows in proportion to $M_1/M_2$. Because $\arcsin\mu>\mu$, the leading term alone is an upper bound for $\nu$.

\textbf{Nearly equal masses, $\mu\to1$ from below.} Put $\epsilon=1-\mu$. Then $\arcsin\mu=\pi/2-\sqrt{2\epsilon}+O(\epsilon^{3/2})$, and
\begin{equation}
\nu=1+\frac{2}{\pi}\sqrt{2\epsilon}+\frac{8\epsilon}{\pi^2}+O(\epsilon^{3/2}).
\label{eq:equal}
\end{equation}
The correction starts with a square root, so the slope of $\nu$ diverges at equal masses. Just below $\mu=1$, $\nu$ slightly exceeds one, and two collisions are needed.

\textbf{At and beyond equal masses.} For $\mu=1$ the roots \eqref{eq:w} are $w=0$ and $w=v\cos\theta$. A moving ion has $\theta<\pi/2$, so one collision fails and two suffice. For $\mu>1$ the product of the roots is negative. One positive speed then exists for each $\theta$ up to $\pi$, and one collision suffices. The minimum changes from two to one as $M_2$ passes $M_1$.

\subsection*{(e) Crossovers in the mass ratio \hfill [4 marks]}

Setting $\nu$ equal to an integer in \eqref{eq:nu} gives the steps of $N$. For $N\ge2$,
\begin{equation}
\sin\frac{\pi/2}{N}<\frac{M_2}{M_1}\le\sin\frac{\pi/2}{N-1} .
\label{eq:bands}
\end{equation}
The case $\mu=1$ at the upper end of the first band agrees with part (d).

\begin{center}
\begin{tabular}{ccc}
$N$ & $\mu$ above & $\mu$ up to\\ \hline
2 & 0.707 & 1\\
3 & 0.500 & 0.707\\
4 & 0.383 & 0.500\\
5 & 0.309 & 0.383
\end{tabular}
\end{center}

For large $N$ the sines may be expanded, and the width of a band is
\begin{equation}
\Delta\mu_N=\frac{\pi/2}{N(N-1)}\left[1+O(N^{-2})\right].
\label{eq:width}
\end{equation}

A second crossover separates the two expansions. Keep the two terms written out in \eqref{eq:small}, and the terms through $\epsilon$ in \eqref{eq:equal}. Their errors have equal size and opposite sign at $\mu=0.847$.

\subsection*{(f) Limits in the incidence angle \hfill [3 marks]}

For elastic collisions, \eqref{eq:nu} is linear in $\alpha$:
\begin{equation}
\nu(\alpha)=\nu(0)-\frac{\alpha}{\arcsin\mu}.
\end{equation}
Near normal incidence the relative correction is $-2\alpha/\pi$. Tilting the beam by $\theta_m$ lowers $\nu$ by one. At most $k$ collisions are needed when
\begin{equation}
\alpha>\alpha_k=\frac{\pi}{2}-k\arcsin\mu ,
\label{eq:alphak}
\end{equation}
provided $\alpha_k\ge0$. The grazing regime, in which one collision suffices, begins at $\alpha_1=\arccos\mu$. Measured from the surface, its width is $\arcsin\mu=\mu+\mu^3/6+\dots$, which vanishes in proportion to $M_2/M_1$ for a very heavy ion.

\subsection*{(g) Limits in the inelastic loss \hfill [4 marks]}

Take $\alpha=0$ and the same $q$ in every collision.

\textbf{Small loss.} Equation \eqref{eq:lambda} gives $\lambda\mu=\mu-(1+\mu)q/2+O(q^2)$. Dividing the change by $\sqrt{1-\mu^2}$ gives the change of the arcsine:
\begin{equation}
\theta_m=\arcsin\mu-\frac{q}{2}\sqrt{\frac{1+\mu}{1-\mu}}+O(q^2),
\end{equation}
\begin{equation}
\nu=\frac{\pi}{2\arcsin\mu}\left[1+\frac{q}{2\arcsin\mu}\sqrt{\frac{1+\mu}{1-\mu}}+O(q^2)\right].
\end{equation}

\textbf{Largest loss.} As $q\to q_m$, $\lambda\to0$ and
\begin{equation}
\nu=\frac{\pi}{2\mu}\sqrt{\frac{q_m}{q_m-q}}\left[1-\frac{\mu^2}{6}\,\frac{q_m-q}{q_m}+\dots\right].
\end{equation}
The required number diverges, because the ion leaves each collision with nearly the centre-of-mass velocity.

\textbf{Crossover.} If $N$ collisions suffice without loss, they suffice up to, but not at,
\begin{equation}
q_N=q_m\left[1-\frac{1}{\mu^2}\sin^2\frac{\pi/2}{N}\right].
\label{eq:qN}
\end{equation}
At $q_N$ the ratio $\nu$ equals $N$, and $N+1$ collisions are needed.

\subsection*{(h) Energy left after the turn \hfill [7 marks]}

Take $\alpha=0$, $q=0$ and $\mu<1$. The upper sign in \eqref{eq:w} gives the larger energy for a given deflection. The logarithm of the retained fraction in one collision is then
\begin{equation}
g(\theta)=2\ln\frac{\cos\theta+\sqrt{\mu^2-\sin^2\theta}}{1+\mu},
\qquad
g'(\theta)=-\frac{2\sin\theta}{\sqrt{\mu^2-\sin^2\theta}} .
\end{equation}
The derivative is negative and decreases with $\theta$, so $g$ is decreasing and concave. The $n$ deflections of an outgoing ion sum to more than $\pi/2$. By Jensen's inequality, the retained fraction of the initial energy lies below
\begin{equation}
F_n=\left[\frac{\cos\varphi+\sqrt{\mu^2-\sin^2\varphi}}{1+\mu}\right]^{2n},
\qquad \varphi=\frac{\pi}{2n},\quad n\ge\nu .
\label{eq:F}
\end{equation}
Equal coplanar deflections slightly above $\varphi$ approach this bound when $n>\nu$. Since $g(0)=0$ and $g$ is concave, $g(\varphi)/\varphi$ decreases with $\varphi$, and $F_n$ increases with $n$. The minimum number of collisions therefore has the lowest energy bound.

\textbf{Many collisions.} Integrating the expansion of $g'$ at small $\theta$ gives
\begin{equation}
\ln F_n=-\frac{\pi^2}{4\mu n}\left[1+\frac{\pi^2(3-\mu^2)}{48\mu^2n^2}+\dots\right].
\label{eq:many}
\end{equation}
A turn made of many small deflections can approach zero energy loss.

\textbf{Very heavy ion.} Let $\mu\to0$ at fixed $x=2\mu n/\pi>1$. Then $\varphi=\mu/x$, and the root in \eqref{eq:F} is $s=\mu\sqrt{1-1/x^2}+O(\mu^3)$. Because $\varphi^2+s^2=\mu^2+O(\mu^4)$, the second-order terms of the logarithm cancel. It equals $s-\mu+O(\mu^3)$, and multiplication by $2n=\pi x/\mu$ gives the scaling law
\begin{equation}
\ln F_n=-\pi\left(x-\sqrt{x^2-1}\right)+O(\mu^2).
\label{eq:scaling}
\end{equation}
For large $x$ the leading term is $-\pi/(2x)$, which agrees with \eqref{eq:many}. For $x=1+\eta$ with small $\eta$, it is $-\pi(1-\sqrt{2\eta})$ to leading order.

At the minimum number, $N\mu\to\pi/2$ and $\varphi/\mu\to1$, so $s/\mu\to0$. Equation \eqref{eq:F} then gives
\begin{equation}
F_N\to e^{-\pi}=0.0432\qquad(\mu\to0).
\end{equation}
The heavier ion needs more collisions, but its limiting energy bound at the minimum number stays finite.

The crossover $F_n=1/e$ follows from $x-\sqrt{x^2-1}=1/\pi$. Its solution is $x=(\pi+1/\pi)/2$, or
\begin{equation}
n_e=\frac{\pi^2+1}{4\mu}\qquad(\mu\to0).
\end{equation}

\subsection*{(i) Numbers for Ar$^+$ on Al \hfill [6 marks]}

The given masses are 26.982~amu for Al, 39.962~amu for $^{40}$Ar$^+$ and 35.967~amu for $^{36}$Ar$^+$. The given initial energy is 500~eV. Equations \eqref{eq:thm}, \eqref{eq:nu}, \eqref{eq:N} and \eqref{eq:F} give, for elastic collisions at normal incidence:

\begin{center}
\begin{tabular}{lcc}
 & $^{40}$Ar$^+$ & $^{36}$Ar$^+$\\ \hline
$\mu$ & 0.675 & 0.750\\
$\theta_m$ (degrees) & 42.5 & 48.6\\
$\nu$ & 2.12 & 1.85\\
$N$ & 3 & 2\\
$F_N$ & 0.239 & 0.0896\\
energy bound (eV) & 120 & 44.8
\end{tabular}
\end{center}

\textbf{Mass crossover.} Two collisions suffice if $M_1<M_2/\sin(\pi/4)=38.16$~amu. The two isotopes lie on opposite sides of this limit, which explains their different $N$. The remaining results are for $^{40}$Ar$^+$.

\textbf{Expansions.} The two terms of \eqref{eq:small} give $\nu\approx2.15$ and hence the correct $N=3$. The terms of \eqref{eq:equal} through $\epsilon$ give $\nu\approx1.78$ and hence the wrong count of two. This ion lies on the heavy-ion side of the crossover found in part (e).

\textbf{Incidence angle.} Equation \eqref{eq:alphak} gives $\alpha_2=5.06^\circ$ and $\alpha_1=47.5^\circ$. Three collisions are needed from normal incidence through $\alpha_2$, two above $\alpha_2$ through $\alpha_1$, and one above $\alpha_1$.

\textbf{Inelastic loss.} For an assumed loss fraction $q=0.05$ per collision, the model gives $\nu=2.30$, and $N$ remains 3. Equation \eqref{eq:qN} puts the change to four collisions at $q_3=0.182$.

\textbf{Energy.} The bounds are $F_3=0.239$ and $F_4=0.371$, while $1/e=0.368$. The crossover to a loss by less than a factor $e$ thus lies between three and four collisions.

\textbf{Final answer.} At normal incidence and for elastic collisions with atoms at rest,
\begin{equation}
N=\left\lfloor\frac{\pi/2}{\arcsin(M_2/M_1)}\right\rfloor+1,\qquad M_1>M_2 ,
\end{equation}
which gives $N=3$ for $^{40}$Ar$^+$ on Al.